**Equal spin orbits in a Néel antiferromagnet under a transverse field**

A pocket centred on $\mathbf k_0$, with $2\mathbf k_0=\mathbf Q$ up to a reciprocal lattice vector, has two spin orbits of equal area when the field is perpendicular to the staggered moment. Here $\mathbf Q$ is the ordering wavevector, $\xi$ and $\eta$ are the parts of the dispersion that are odd and even under $\mathbf k\to\mathbf k+\mathbf Q$, and $\Delta$ is half the antiferromagnetic gap. The program asserts that the sector energies and the signed transverse $g$ agree with a four-by-four diagonalization at two opposite points about $\mathbf k_0$. It asserts equal orbit areas at the example's Zeeman energy and at ten times that value. Diagonalization of the full lattice Hamiltonian with magnetic flux confirms the degenerate Landau levels, the quantized areas and, for one level with the moment turned by 10 degrees, the splitting predicted by spin precession. The output shows a spin factor of 1.0000 at all six listed tilts, including 62.82 degrees, where a constant $g=2$ would give a zero. As a negative control, a pocket at $(\pi,0)$ with unequal hoppings has a mean $g$ of 0.5472 and a spin zero at 46.07 degrees.

## Program and output

```python
"""Absence of Zeeman spin zeros in a Neel antiferromagnet, field normal to moment.

Result under test: a pocket centred on k0 with 2*k0 = Q (mod reciprocal vector)
has two spin orbits of equal area, because the transverse g is odd about k0.
Symbols: dispersion eps = xi + eta, xi odd and eta even under k -> k+Q,
Q = (pi, pi); DELTA half the antiferromagnetic gap; zeeman = mu_B*B (g = 2);
momenta in 1/a, energies in eV; cells = lattice cells per flux quantum h/e.
"""
from functools import reduce
import numpy as np
from scipy import constants as const, sparse
from scipy.linalg import eigvals_banded
from scipy.optimize import brentq

T1, T2, T3, DELTA = 0.25, 0.05, 0.03, 0.30      # hoppings and half gap, eV
LATTICE = 0.385e-9                              # m
CELLS = 466                                     # fixes the total field
FREQUENCY = 300.0                               # T, fixes the Fermi level
PI = np.pi
SIGMA_POINT, X_POINT = (PI / 2, PI / 2), (PI, 0.0)
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SZ = np.diag([1.0, -1.0])
ONE = np.eye(2)

zone_field = const.h / (const.e * LATTICE**2)   # T, one flux quantum per cell
field = zone_field / CELLS
mu_b = const.physical_constants['Bohr magneton in eV/T'][0]
zeeman = mu_b * field
mass_unit = const.hbar**2 / (const.m_e * LATTICE**2 * const.e)   # eV


def dispersion(kx, ky):
    return (-2*T1*(np.cos(kx) + np.cos(ky)) + 4*T2*np.cos(kx)*np.cos(ky)
            - 2*T3*(np.cos(2*kx) + np.cos(2*ky)))


def xi(kx, ky, ty=T1):
    return -2*T1*np.cos(kx) - 2*ty*np.cos(ky)


def eta(kx, ky):
    return 4*T2*np.cos(kx)*np.cos(ky) - 2*T3*(np.cos(2*kx) + np.cos(2*ky))


def band_energy(kx, ky, h=0.0, band=-1, ty=T1):
    return eta(kx, ky) + band*np.sqrt(DELTA**2 + (xi(kx, ky, ty) + h)**2)


def orbit(center, level, h=0.0, band=-1, ty=T1, n=720):
    """Area, time weights dl/|grad E| and xi/sqrt(xi^2+DELTA^2) on a contour."""
    phi = 2*PI*(np.arange(n) + 0.5)/n

    def energy(r):
        return band_energy(center[0] + r*np.cos(phi), center[1] + r*np.sin(phi),
                           h, band, ty)
    low, high = np.zeros(n), np.full(n, 1.2)
    assert np.all(band*(level - energy(low)) > 0)
    assert np.all(band*(level - energy(high)) < 0)
    for _ in range(55):
        mid = (low + high)/2
        inside = band*(level - energy(mid)) > 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    r = (low + high)/2
    slope = np.abs(energy(r + 1e-5) - energy(r - 1e-5))/2e-5
    x = xi(center[0] + r*np.cos(phi), center[1] + r*np.sin(phi), ty)
    area = 0.5*np.sum(r**2)*2*PI/n
    return area, r*(2*PI/n)/slope, x/np.sqrt(x**2 + DELTA**2)


def factor_from_areas(area_a, area_b, cells):
    return np.cos((area_a - area_b)*cells/(4*PI))


def precession_factor(level, cells, h_perp, h_par):
    """Half the trace of the ordered spin rotation over one orbit."""
    _, weights, ratio = orbit(SIGMA_POINT, level)
    steps = []
    for w, g in zip(weights*cells/(2*PI), ratio):
        bx, bz = h_perp*g, h_par
        size = np.hypot(bx, bz) + 1e-300
        steps.append(np.cos(size*w)*ONE
                     - 1j*np.sin(size*w)*(bx*SX + bz*SZ)/size)
    return np.trace(reduce(np.matmul, steps)).real/2


def lattice_levels(cells, h_perp, h_par, groups):
    """Top levels of the lower band of the full lattice model, eight per row."""
    x = np.arange(cells)
    order = np.empty(cells, int)                # folded order keeps H banded
    order[0::2] = np.arange(cells//2)
    order[1::2] = np.arange(cells - 1, cells//2 - 1, -1)
    flux = 2*PI/cells
    total = sparse.csr_matrix((4*cells, 4*cells))
    for block, ky in enumerate((0.0, PI)):
        hop = np.zeros((cells, cells))
        hop[x, (x + 1) % cells] = -T1 + 2*T2*np.cos(ky + flux*(x + 0.5))
        hop[x, (x + 2) % cells] = -T3
        hop = hop + hop.T + np.diag(-2*T1*np.cos(ky + flux*x)
                                    - 2*T3*np.cos(2*(ky + flux*x)))
        choose = np.diag([1.0 - block, float(block)])
        total = total + sparse.kron(sparse.csr_matrix(hop[np.ix_(order, order)]),
                                    np.kron(ONE, choose), format='csr')
    stagger = sparse.diags((-1.0)**order)
    total = total + sparse.kron(stagger, DELTA*np.kron(SZ, SX), format='csr')
    total = total + sparse.kron(sparse.identity(cells),
                                np.kron(h_perp*SX + h_par*SZ, ONE), format='csr')
    lower = sparse.tril(total.tocsr()).tocoo()
    width = int(np.max(lower.row - lower.col))
    banded = np.zeros((width + 1, 4*cells))
    banded[lower.row - lower.col, lower.col] = lower.data
    top = 2*cells
    values = eigvals_banded(banded, lower=True, select='i',
                            select_range=(top - 8*groups, top))
    assert values[-1] - values[-2] > 0.1        # band gap sits where expected
    return values[:-1].reshape(groups, 8)[::-1]


# Sector energies and signed transverse g from a four-by-four diagonalization
def sector_energies(kx, ky, h):
    matrix = (np.kron(ONE, np.diag([dispersion(kx, ky),
                                    dispersion(kx + PI, ky + PI)]))
              + DELTA*np.kron(SZ, SX) + h*np.kron(SX, ONE))
    values, vectors = np.linalg.eigh(matrix)
    label = np.diag(vectors.T @ np.kron(SX, SZ) @ vectors)[:2]
    assert np.allclose(np.abs(label), 1, atol=1e-6)
    assert label[0]*label[1] < 0
    return values[:2][np.argmax(label)], values[:2][np.argmin(label)]


g_sample = []
for q in ((0.17, 0.08), (-0.17, -0.08)):
    k = (SIGMA_POINT[0] + q[0], SIGMA_POINT[1] + q[1])
    plus, minus = sector_energies(*k, zeeman)
    assert abs(plus - band_energy(*k, zeeman)) < 1e-12
    assert abs(minus - band_energy(*k, -zeeman)) < 1e-12
    tiny = 1e-5
    plus, minus = sector_energies(*k, tiny)
    g_sample.append((plus - minus)/tiny)
    formula = -2*xi(*k)/np.sqrt(xi(*k)**2 + DELTA**2)
    assert abs(g_sample[-1] - formula) < 1e-6
assert abs(g_sample[0]) > 0.1 and abs(sum(g_sample)) < 1e-6

# Pocket at the suitable point
band_top = band_energy(*SIGMA_POINT)
target = 4*PI**2*FREQUENCY/zone_field
fermi = brentq(lambda lev: orbit(SIGMA_POINT, lev)[0] - target,
               band_top - 0.09, band_top - 0.002, xtol=1e-14)
area0, weights0, ratio0 = orbit(SIGMA_POINT, fermi)
mesh_shift = abs(orbit(SIGMA_POINT, fermi, n=1440)[0]/area0 - 1)
assert mesh_shift < 1e-9
mass = mass_unit*np.sum(weights0)/(2*PI)
cyclotron = 4*PI**2/(CELLS*np.sum(weights0))
mean_g = 2*np.sum(weights0*ratio0)/np.sum(weights0)
max_g = 2*np.max(np.abs(ratio0))
assert abs(mean_g) < 1e-8 and max_g > 0.3
for scale in (1, 10):                           # equality beyond linear order
    a_plus = orbit(SIGMA_POINT, fermi, scale*zeeman)[0]
    a_minus = orbit(SIGMA_POINT, fermi, -scale*zeeman)[0]
    assert abs(a_plus/a_minus - 1) < 1e-9
area_change = orbit(SIGMA_POINT, fermi, zeeman)[0]/area0 - 1

# Tilted field: constant g = 2 against the antiferromagnetic transverse g
tilt_cells = 2*int(round(CELLS/(2*mass/1.5)/2*2/2)*1)
tilt_cells = 2*int(round(CELLS*1.5/mass/2))
zero_angle = np.degrees(np.arccos(mass/1.5))
area_up = orbit(SIGMA_POINT, fermi - zeeman)[0]
area_down = orbit(SIGMA_POINT, fermi + zeeman)[0]
s_plus = orbit(SIGMA_POINT, fermi, zeeman)[0]
s_minus = orbit(SIGMA_POINT, fermi, -zeeman)[0]
table = []
for angle in (0.0, 30.0, 45.0, 60.0, zero_angle, 75.0):
    cosine = np.cos(np.radians(angle))
    constant_g = factor_from_areas(area_up, area_down, CELLS/cosine)
    transverse = factor_from_areas(s_plus, s_minus, CELLS/cosine)
    assert abs(constant_g - np.cos(PI*mass/cosine)) < 0.02   # cubic in field
    assert abs(transverse - 1) < 1e-9
    table.append((angle, constant_g, transverse))

# Full lattice Landau levels, field along the layer normal
levels = lattice_levels(CELLS, zeeman, 0.0, 6)
spread = np.max(np.ptp(levels, axis=1))
assert spread < 1e-7
spacing = levels[4].mean() - levels[5].mean()
onsager = []
for n in range(6):
    quantum_area = 4*PI**2*(n + 0.5)/CELLS
    onsager.append(brentq(
        lambda lev: orbit(SIGMA_POINT, lev, zeeman)[0] - quantum_area,
        band_top - 0.09, band_top - 0.002))
onsager_error = np.max(np.abs(np.array(onsager) - levels.mean(axis=1)))
assert onsager_error < 0.05*spacing             # next order of semiclassics
parallel_split = np.ptp(lattice_levels(CELLS, 0.0, zeeman, 1)[0])
assert abs(parallel_split - 2*zeeman) < 1e-7

# Full lattice at the tilt where a constant g = 2 would give a spin zero
cos_tilt = CELLS/tilt_cells
sin_tilt = np.sqrt(1 - cos_tilt**2)
index = int(round(FREQUENCY*tilt_cells/zone_field - 0.5))
tilted = lattice_levels(tilt_cells, zeeman, 0.0, index + 2)
tilted_spread = np.max(np.ptp(tilted, axis=1))
assert tilted_spread < 1e-7

# Moment turned by an angle from the tilt axis: parallel field component


def components(turn):
    part = sin_tilt*np.sin(np.radians(turn))
    return zeeman*np.sqrt(1 - part**2), zeeman*part


turned = lattice_levels(tilt_cells, *components(10.0), index + 2)[index]
turned_split = turned[4:].mean() - turned[:4].mean()
assert max(np.ptp(turned[4:]), np.ptp(turned[:4])) < 1e-6
level_weights = orbit(SIGMA_POINT, turned.mean())[1]
level_spacing = 4*PI**2/(tilt_cells*np.sum(level_weights))
half_phase = np.arccos(precession_factor(turned.mean(), tilt_cells,
                                         *components(10.0)))
predicted_split = level_spacing*half_phase/PI
assert abs(predicted_split/turned_split - 1) < 0.10   # corrections of order 1/n
turned_factor = precession_factor(fermi, tilt_cells, *components(10.0))
assert abs(precession_factor(fermi, tilt_cells, zeeman, 0.0) - 1) < 1e-8
return_turn = brentq(lambda turn: precession_factor(
    fermi, tilt_cells, *components(turn)), 0.0, 60.0, xtol=1e-6)

# Negative control: electron pocket at X, equal and unequal hoppings
control = {}
for ty in (T1, 0.20):
    level = band_energy(*X_POINT, 0.0, 1, ty) + 0.03
    _, w, ratio = orbit(X_POINT, level, 0.0, 1, ty)
    difference = (orbit(X_POINT, level, zeeman, 1, ty)[0]
                  - orbit(X_POINT, level, -zeeman, 1, ty)[0])
    linear = -2*zeeman*np.sum(w*ratio)
    control[ty] = (2*np.sum(w*ratio)/np.sum(w),
                   mass_unit*np.sum(w)/(2*PI), difference, linear)
assert abs(control[T1][0]) < 1e-8 and abs(control[T1][2]) < 1e-9
x_g, x_mass, x_difference, x_linear = control[0.20]
assert abs(x_difference/x_linear - 1) < 0.01
x_cos = abs(x_g)*x_mass
assert 0 < x_cos < 1
x_factor = factor_from_areas(x_difference, 0.0, CELLS/x_cos)
assert abs(x_factor) < 0.02


def thermal(spacing_ev, temperature=2.0):
    z = 2*PI**2*const.k*temperature/const.e/spacing_ev
    return z/np.sinh(z)


print(f"hoppings t, t', t'' = {T1}, {T2}, {T3} eV; half gap = {DELTA} eV")
print(f"lattice constant = {LATTICE*1e9:.3f} nm")
print(f"cells per flux quantum, field along normal = {CELLS}")
print(f"total field = {field:.2f} T; mu_B*B = {zeeman*1e3:.3f} meV")
print(f"field of one flux quantum per cell = {zone_field:.0f} T")
print(f"oscillation frequency (chosen) = {FREQUENCY:.0f} T")
print(f"pocket area / full zone area = {area0/(4*PI**2):.5f}")
print(f"Fermi level below band top = {(band_top-fermi)*1e3:.2f} meV")
print(f"cyclotron mass = {mass:.4f} m_e")
print(f"cyclotron energy, field along normal = {cyclotron*1e3:.3f} meV")
print(f"area shift on doubling contour mesh (relative) = {mesh_shift:.1e}")
print("signed g at k0+q and k0-q, q=(0.17,0.08)/a = "
      f"{g_sample[0]:.5f}, {g_sample[1]:.5f}")
print(f"largest |g| on orbit = {max_g:.4f}; |orbit mean g| = {abs(mean_g):.1e}")
print(f"common relative area change from field = {area_change:.2e}")
print(f"angle of constant-g spin zero = {zero_angle:.2f} deg")
print("tilt (deg), spin factor for constant g=2, for transverse g:")
for angle, constant_g, transverse in table:
    print(f"  {angle:6.2f}  {constant_g:8.4f}  {transverse:8.4f}")
print("lattice Landau levels n=0..5 below band top (meV): "
      + ", ".join(f"{(band_top-v)*1e3:.3f}" for v in levels.mean(axis=1)))
print("levels from quantized area n=0..5 (meV): "
      + ", ".join(f"{(band_top-v)*1e3:.3f}" for v in onsager))
print(f"largest difference of the two = {onsager_error*1e3:.4f} meV")
print(f"level spread, transverse field = {spread*1e3:.1e} meV")
print(f"level splitting, field along moment = {parallel_split*1e3:.3f} meV")
print(f"tilted lattice run: angle = {np.degrees(np.arccos(cos_tilt)):.2f} deg, "
      f"normal field = {field*cos_tilt:.2f} T, cells = {tilt_cells}")
print(f"level spread there, transverse field = {tilted_spread*1e3:.1e} meV")
print(f"moment turned 10 deg: splitting of level n={index}, "
      f"lattice = {turned_split*1e3:.4f} meV")
print(f"same splitting from spin precession = {predicted_split*1e3:.4f} meV")
print(f"Landau spacing at that level = {level_spacing*1e3:.3f} meV")
print(f"spin factor with moment turned 10 deg = {turned_factor:.4f}")
print(f"turn at which a spin zero returns = {return_turn:.2f} deg")
print(f"thermal factor at 2 K: along normal = {thermal(cyclotron):.4f}, "
      f"tilted = {thermal(cyclotron*cos_tilt):.4f}")
print(f"X pocket, 30 meV deep, equal hoppings: |mean g| = "
      f"{abs(control[T1][0]):.1e}")
print(f"X pocket, t_x = {T1} eV, t_y = 0.20 eV: mean g = {x_g:.4f}, "
      f"mass = {x_mass:.4f} m_e")
print(f"X area difference, direct / linear formula = {x_difference/x_linear:.5f}")
print(f"X pocket first spin zero at {np.degrees(np.arccos(x_cos)):.2f} deg; "
      f"factor from areas there = {x_factor:.5f}")
print("tests ok")
```

It prints:

```
hoppings t, t', t'' = 0.25, 0.05, 0.03 eV; half gap = 0.3 eV
lattice constant = 0.385 nm
cells per flux quantum, field along normal = 466
total field = 59.87 T; mu_B*B = 3.466 meV
field of one flux quantum per cell = 27901 T
oscillation frequency (chosen) = 300 T
pocket area / full zone area = 0.01075
Fermi level below band top = 54.44 meV
cyclotron mass = 0.6852 m_e
cyclotron energy, field along normal = 10.116 meV
area shift on doubling contour mesh (relative) = 2.2e-16
signed g at k0+q and k0-q, q=(0.17,0.08)/a = -0.76686, 0.76686
largest |g| on orbit = 1.0545; |orbit mean g| = 2.1e-14
common relative area change from field = 4.00e-06
angle of constant-g spin zero = 62.82 deg
tilt (deg), spin factor for constant g=2, for transverse g:
    0.00   -0.5496    1.0000
   30.00   -0.7925    1.0000
   45.00   -0.9953    1.0000
   60.00   -0.3959    1.0000
   62.82    0.0001    1.0000
   75.00   -0.4469    1.0000
lattice Landau levels n=0..5 below band top (meV): 5.808, 17.144, 28.152, 38.848, 49.248, 59.367
levels from quantized area n=0..5 (meV): 5.798, 17.135, 28.144, 38.841, 49.243, 59.362
largest difference of the two = 0.0102 meV
level spread, transverse field = 2.2e-12 meV
level splitting, field along moment = 6.931 meV
tilted lattice run: angle = 62.82 deg, normal field = 27.35 T, cells = 1020
level spread there, transverse field = 2.4e-12 meV
moment turned 10 deg: splitting of level n=10, lattice = 0.9035 meV
same splitting from spin precession = 0.9035 meV
Landau spacing at that level = 4.649 meV
spin factor with moment turned 10 deg = 0.8202
turn at which a spin zero returns = 27.60 deg
thermal factor at 2 K: along normal = 0.9814, tilted = 0.9151
X pocket, 30 meV deep, equal hoppings: |mean g| = 1.1e-15
X pocket, t_x = 0.25 eV, t_y = 0.20 eV: mean g = 0.5472, mass = 1.2679 m_e
X area difference, direct / linear formula = 1.00012
X pocket first spin zero at 46.07 deg; factor from areas there = -0.00018
tests ok
```
